**Transit time against lattice response in image-force lowering**

The program tests when an image barrier in a polar insulator is governed by the high-frequency permittivity `eps_inf` instead of the static one, `eps_0`. Here `w` is the longitudinal optical frequency, `t` the transit time from the metal to the barrier top, and `D = 1/eps_inf - 1/eps_0` the lattice part of the inverse permittivity. It asserts the image force from the induced surface charge, the barrier top from direct maximization, and the lattice energy of a uniformly moving carrier from the microscopic lattice equation. It also asserts the fast and slow limits of that energy, the transit time from Newton's equation, and the tunnelling factor of a parabolic barrier. For the model contact at 0.1 MV/cm, an unscattered classical carrier with excess energy `kT` above the barrier top makes the transit in about 10 fs. A 10 meV mode then gives `w*t` = 0.15 and a lattice energy shift of −1.6 meV, small beside the 22 meV between the two candidate lowerings. A 60 meV mode gives `w*t` = 0.92, so its ions cannot be treated as frozen. At 1 MV/cm both modes are slow compared with the transit, but the tunnelling parameter exceeds its limit and the thermionic picture fails for the chosen mass and temperature.

## Numerical verification

```python
# Result under test: an image barrier is governed by the high-frequency
# permittivity when (LO frequency) * (transit time to barrier top) << 1.
# Hartree atomic units inside; a perfect metal fills x < 0.
# eps_inf, eps_0: high-frequency and static permittivity of the insulator
# D = 1/eps_inf - 1/eps_0: lattice part of the inverse permittivity
# w: longitudinal optical (LO) angular frequency; s = w*x/v
# U: potential energy of the carrier in the lagging lattice polarization
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici

pc = const.physical_constants
HARTREE_MEV = pc["Hartree energy in eV"][0] * 1000
BOHR_NM = pc["atomic unit of length"][0] * 1e9
TIME_FS = pc["atomic unit of time"][0] * 1e15
FIELD_MVCM = pc["atomic unit of electric field"][0] / 1e8
SPEED_SI = pc["atomic unit of velocity"][0]

eps_inf, eps_0, mass, temperature = 4.0, 10.0, 0.2, 300.0
D = 1 / eps_inf - 1 / eps_0
kT = pc["Boltzmann constant in eV/K"][0] * temperature * 1000 / HARTREE_MEV
field = 0.1 / FIELD_MVCM
w_soft, w_stiff = 10 / HARTREE_MEV, 60 / HARTREE_MEV
v_th = np.sqrt(2 * kT / mass)


def barrier(F, eps=eps_inf):
    """Position of the barrier top and barrier lowering."""
    return 1 / np.sqrt(4 * eps * F), np.sqrt(F / eps)


def lag_bracket(s):
    """Si(s) - J(s), the closed form for uniform motion."""
    si1, ci1 = sici(s)
    si2, ci2 = sici(2 * s)
    image_part = np.sin(2*s)*(ci2 - ci1) - np.cos(2*s)*(si2 - si1)
    return si1 - image_part


def uniform_shift(x, v, w):
    return -D * w / v * lag_bracket(w * x / v)


def transit(F, excess):
    """Time from the interface to the barrier top in the frozen lattice."""
    x_top, low = barrier(F)
    a = np.sqrt(2 * excess / low)

    def integrand(p):
        z = a * np.sinh(p)
        rest = max(1 - z, 0.0)
        return a*np.cosh(p)*np.sqrt(rest/(excess*rest + low*z*z/2))
    value = quad(integrand, 0, np.arcsinh(1 / a), limit=200)[0]
    return x_top * np.sqrt(mass / 2) * value


def history_shift(x_top, speed, w, z):
    """Explicit sum over past positions x_top*(1-z), z on cell centres."""
    dt = x_top / len(z) / speed
    delay = np.cumsum(dt) - dt / 2
    coulomb = 1 / (x_top * z) - 1 / (x_top * (2 - z))
    return -D * np.sum(w * np.sin(w * delay) * coulomb * dt)


def slow_share(F, w):
    """Share of emitted flux with w*t > 1 and the limiting excess energy."""
    root = brentq(lambda q: transit(F, kT*np.exp(q))*w - 1, -45, 6)
    limit = kT * np.exp(root)
    return -np.expm1(-limit / kT), limit


# Image force from the charge density induced on the metal surface.
for x in (0.7, 3.0):
    def ring_force(r):
        density = -x / (2*np.pi*(r*r + x*x)**1.5)
        return 2*np.pi*r*density*x/(r*r + x*x)**1.5
    surface_force = quad(ring_force, 0, np.inf)[0]
    assert abs(surface_force * 4 * x*x + 1) < 1e-7
    work = quad(lambda r: 1 / (4*eps_inf*r*r), x, np.inf)[0]
    assert abs(work * 4 * eps_inf * x - 1) < 1e-7

# Barrier top by direct maximization, and its curvature by differences.
x_m, lowering = barrier(field)


def potential(x):
    return -1 / (4 * eps_inf * x) - field * x


found = minimize_scalar(lambda x: -potential(x), method="bounded",
                        bounds=(0.2*x_m, 5*x_m), options={"xatol": 1e-7})
assert abs(found.x / x_m - 1) < 1e-5
assert abs(found.fun / lowering - 1) < 1e-9
h = 1e-3 * x_m
curvature = (potential(x_m+h) - 2*potential(x_m) + potential(x_m-h)) / h**2
rate = np.sqrt(1 / (2 * mass * eps_inf * x_m**3))
assert abs(np.sqrt(-curvature / mass) / rate - 1) < 1e-5


# Microscopic lattice equation with transverse frequency; LO frequency = 1.
def lattice_response(source, duration):
    w_to2 = eps_inf / eps_0

    def motion(t, y):
        total = (source(t) - y[0]) / eps_inf
        return [y[1], -w_to2*y[0] + (eps_0 - eps_inf)*w_to2*total]
    sol = solve_ivp(motion, (0, duration), [0, 0], rtol=1e-8,
                    atol=1e-11, max_step=duration / 100)
    assert sol.success
    return -sol.y[0, -1] / eps_inf


for duration in (0.2, 1.7, 5.0):
    direct = lattice_response(lambda t: 1.0, duration)
    assert abs(direct + D * (1 - np.cos(duration))) < 1e-6

# Moving charge plus image drives the same lattice equation.
# A tiny transverse offset regularizes the last instant of the source.
for s in (0.3, 1.5, 6.0):
    def moving_source(t):
        return 1/np.hypot(s - t, 1e-5) - 1/(s + t)
    direct = lattice_response(moving_source, s)
    assert abs(direct / (-D * lag_bracket(s)) - 1) < 5e-4

# Fast and slow limits of the lattice energy.
fast_coefficient = 2 * (1 - np.log(2))
assert abs(lag_bracket(0.01) / 0.01 - fast_coefficient) < 1e-4
for s in (3000.7, 5001.2):
    # The remaining oscillation is of order 2/s in this scaled quantity.
    assert abs(s * (np.pi/2 - lag_bracket(s)) - 0.5) < 3 / s

# Newtonian motion run backward from the top tests the transit integral.
near_metal = 1e-4 * x_m


def reached(t, y):
    return y[0] - near_metal


reached.terminal = True
backward = solve_ivp(
    lambda t, y: [y[1], (field - 1/(4*eps_inf*y[0]**2))/mass],
    (0, 5 * x_m / v_th), [x_m, -v_th], events=reached,
    rtol=1e-9, atol=1e-11)
t_path = transit(field, kT)
assert len(backward.t_events[0]) == 1
assert abs(backward.t_events[0][0] / t_path - 1) < 1e-4
t_uniform = x_m / v_th
assert t_path < t_uniform

# Explicit history sum: first uniform motion, then the accelerated path.
cells = 40000
z_grid = (np.arange(cells) + 0.5) / cells
u_uniform = uniform_shift(x_m, v_th, w_soft)
u_sum = history_shift(x_m, np.full(cells, v_th), w_soft, z_grid)
assert abs(u_sum / u_uniform - 1) < 1e-4
path_speed = np.sqrt(2/mass*(kT + lowering/2*z_grid**2/(1-z_grid)))
u_path = history_shift(x_m, path_speed, w_soft, z_grid)
assert w_soft * t_uniform < np.pi / 2
assert abs(u_path) < abs(u_uniform)
image_size = 1 / (4 * eps_inf * x_m)
s_soft = w_soft * t_uniform
fast_ratio = 8*(1-np.log(2))*(1-eps_inf/eps_0)*s_soft**2
assert abs(fast_ratio / (abs(u_uniform)/image_size) - 1) < 0.05

# Emitted-flux shares: energy threshold against explicit flux quantiles.
share_soft, limit_soft = slow_share(field, w_soft)
share_stiff, limit_stiff = slow_share(field, w_stiff)
quantiles = (np.arange(1000) + 0.5) / 1000
energies = -kT * np.log1p(-quantiles)
late = np.mean([transit(field, e)*w_stiff > 1 for e in energies])
assert abs(late - share_stiff) < 0.002
assert share_soft < 0.01 < share_stiff

# Parabolic-barrier tunnelling factor from the thermal transmission integral.
y_tunnel = rate / (2 * kT)
assert y_tunnel < np.pi
b = np.pi / y_tunnel
factor_integral = quad(
    lambda u: np.exp(-u - np.logaddexp(0, -b*u)), -40, 60,
    points=[-5, 0, 5], limit=300)[0]
factor_tunnel = y_tunnel / np.sin(y_tunnel)
assert abs(factor_integral / factor_tunnel - 1) < 1e-6

lowering_static = barrier(field, eps_0)[1]
current_ratio = np.exp((lowering - lowering_static) / kT)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("High-frequency permittivity", eps_inf)
show("Static permittivity", eps_0)
show("Lattice part D of inverse permittivity", D)
show("Carrier mass", mass, "electron masses")
show("Temperature", temperature, "K")
show("Thermal energy", kT * HARTREE_MEV, "meV")
show("Applied field", field * FIELD_MVCM, "MV/cm")
show("Applied field", field, "a.u.")
show("Barrier-top distance", x_m, "bohr")
show("Barrier-top distance", x_m * BOHR_NM, "nm")
show("Lowering, high-frequency", lowering * HARTREE_MEV, "meV")
show("Lowering, static", lowering_static * HARTREE_MEV, "meV")
show("Current ratio, high-frequency/static", current_ratio)
show("Thermal speed", v_th * SPEED_SI, "m/s")
show("Reduced thermal wavelength", BOHR_NM/(mass*v_th), "nm")
show("Transit time at thermal speed", t_uniform*TIME_FS, "fs")
show("Transit time on real path", t_path*TIME_FS, "fs")
for name, w in (("Soft", w_soft), ("Stiff", w_stiff)):
    show(name + " LO quantum", w*HARTREE_MEV, "meV")
    show(name + " response time 1/w", TIME_FS/w, "fs")
    show(name + " w*t at thermal speed", w*t_uniform)
    show(name + " w*t on real path", w*t_path)
    show(name + " held-charge response 1-cos(wt), real-path t",
         1-np.cos(w*t_path))
show("Fast-limit coefficient 2(1-ln 2)", fast_coefficient)
show("Electronic image energy size at top", image_size*HARTREE_MEV, "meV")
show("Soft lattice shift, uniform", u_uniform*HARTREE_MEV, "meV")
show("Soft lattice shift, real path", u_path*HARTREE_MEV, "meV")
show("Soft shift/image size, uniform", abs(u_uniform)/image_size)
show("Same ratio from fast limit", fast_ratio)
show("Soft shift/image size, real path", abs(u_path)/image_size)
show("Soft excess energy where wt=1", limit_soft*HARTREE_MEV, "meV")
show("Soft flux share with wt>1", share_soft)
show("Stiff excess energy where wt=1", limit_stiff*HARTREE_MEV, "meV")
show("Stiff flux share with wt>1", share_stiff)
show("Barrier curvature quantum", rate*HARTREE_MEV, "meV")
show("Tunnelling parameter y", y_tunnel)
show("Parabolic tunnelling factor", factor_tunnel)
print("Field scan: real path, excess energy kT; y<pi needed")
for f_mvcm in (0.01, 0.1, 1.0):
    f_au = f_mvcm / FIELD_MVCM
    x_top = barrier(f_au)[0]
    time = transit(f_au, kT)
    y_scan = np.sqrt(1/(2*mass*eps_inf*x_top**3)) / (2*kT)
    print(f"F={f_mvcm:g} MV/cm; x={x_top*BOHR_NM:.3f} nm; "
          f"t={time*TIME_FS:.3f} fs; wt soft={w_soft*time:.4f}, "
          f"stiff={w_stiff*time:.4f}; y={y_scan:.3f}")
print("all assertions hold")
```

Running it gives:

```
High-frequency permittivity: 4
Static permittivity: 10
Lattice part D of inverse permittivity: 0.15
Carrier mass: 0.2 electron masses
Temperature: 300 K
Thermal energy: 25.852 meV
Applied field: 0.1 MV/cm
Applied field: 1.9447e-05 a.u.
Barrier-top distance: 56.691 bohr
Barrier-top distance: 3 nm
Lowering, high-frequency: 59.999 meV
Lowering, static: 37.947 meV
Current ratio, high-frequency/static: 2.3467
Thermal speed: 2.1323e+05 m/s
Reduced thermal wavelength: 2.7146 nm
Transit time at thermal speed: 14.069 fs
Transit time on real path: 10.112 fs
Soft LO quantum: 10 meV
Soft response time 1/w: 65.821 fs
Soft w*t at thermal speed: 0.21374
Soft w*t on real path: 0.15362
Soft held-charge response 1-cos(wt), real-path t: 0.011777
Stiff LO quantum: 60 meV
Stiff response time 1/w: 10.97 fs
Stiff w*t at thermal speed: 1.2825
Stiff w*t on real path: 0.92174
Stiff held-charge response 1-cos(wt), real-path t: 0.39556
Fast-limit coefficient 2(1-ln 2): 0.61371
Electronic image energy size at top: 30 meV
Soft lattice shift, uniform: -2.0157 meV
Soft lattice shift, real path: -1.6226 meV
Soft shift/image size, uniform: 0.06719
Same ratio from fast limit: 0.067291
Soft shift/image size, real path: 0.054087
Soft excess energy where wt=1: 0.001495 meV
Soft flux share with wt>1: 5.7826e-05
Stiff excess energy where wt=1: 20.434 meV
Stiff flux share with wt>1: 0.54634
Barrier curvature quantum: 50.399 meV
Tunnelling parameter y: 0.97475
Parabolic tunnelling factor: 1.1779
Field scan: real path, excess energy kT; y<pi needed
F=0.01 MV/cm; x=9.487 nm; t=36.862 fs; wt soft=0.5600, stiff=3.3602; y=0.173
F=0.1 MV/cm; x=3.000 nm; t=10.112 fs; wt soft=0.1536, stiff=0.9217; y=0.975
F=1 MV/cm; x=0.949 nm; t=2.618 fs; wt soft=0.0398, stiff=0.2386; y=5.481
all assertions hold
```
